# Phase Information of Lossy NOON States Compared with Independent Photons: a program that tests the result

```python
"""
Result under test: a NOON state (|N,0>+|0,N>)/sqrt(2), with phase phi in arm a
and intensity transmission T in both arms, carries Fisher information
N^2 T^N about phi. N independent photons carry N T, so the NOON state wins
if and only if N T^(N-1) > 1.
Symbols: N photons per state, T transmission, phi phase (rad),
V fringe visibility, gain = NOON information / independent-photon information.
The loss is built from a beam-splitter unitary with an empty environment mode.
"""
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq


def lowering(dim):
    return np.diag(np.sqrt(np.arange(1.0, dim)), 1)


def mixer(dim, angle):
    """Two-mode beam splitter; exact for total photon number below dim."""
    first = np.kron(lowering(dim), np.eye(dim))
    second = np.kron(np.eye(dim), lowering(dim))
    return expm(angle * (first.T @ second - first @ second.T))


def loss_operators(dim, trans):
    unitary = mixer(dim, np.arccos(np.sqrt(trans))).reshape((dim,) * 4)
    return [unitary[:, k, :, 0] for k in range(dim)]


def apply_loss(rho, trans_a, trans_b):
    dim = int(round(np.sqrt(len(rho))))
    out = np.zeros_like(rho)
    ops_b = loss_operators(dim, trans_b)
    for op_a in loss_operators(dim, trans_a):
        for op_b in ops_b:
            op = np.kron(op_a, op_b)
            out = out + op @ rho @ op.T
    return out


def noon(n):
    psi = np.zeros((n + 1, n + 1), complex)
    psi[n, 0] = psi[0, n] = np.sqrt(0.5)
    return np.outer(psi.ravel(), psi.ravel().conj())


def rotate(rho, phi):
    dim = int(round(np.sqrt(len(rho))))
    phase = np.exp(1j * phi * np.repeat(np.arange(dim), dim))
    return phase[:, None] * rho * phase.conj()[None, :]


def quantum_info(state, phi, step=1e-4):
    """Quantum Fisher information from the spectrum of the density matrix."""
    slope = (state(phi + step) - state(phi - step)) / (2 * step)
    weights, vectors = np.linalg.eigh(state(phi))
    element = vectors.conj().T @ slope @ vectors
    total = weights[:, None] + weights[None, :]
    keep = total > 1e-10
    return 2 * np.sum(np.abs(element[keep])**2 / total[keep])


def noon_info(n, trans_a, trans_b):
    rho = apply_loss(noon(n), trans_a, trans_b)
    return quantum_info(lambda phi: rotate(rho, phi), 0.3)


def counter(rho):
    """Return a function phi -> joint photon-count probabilities."""
    dim = int(round(np.sqrt(len(rho))))
    unitary = mixer(dim, np.pi / 4)

    def probabilities(phi):
        final = unitary @ rotate(rho, phi) @ unitary.T
        return np.real(np.diag(final)).reshape(dim, dim)
    return probabilities


def count_info(probabilities, phi, step=1e-4):
    p = probabilities(phi)
    slope = (probabilities(phi + step) - probabilities(phi - step)) / (2 * step)
    keep = p > 1e-12
    return np.sum(slope[keep]**2 / p[keep])


def jitter(rho, sigma):
    """Average over Gaussian phase noise of standard deviation sigma."""
    x, w = np.polynomial.hermite.hermgauss(20)
    return sum(wi * rotate(rho, np.sqrt(2) * sigma * xi)
               for xi, wi in zip(x, w)) / np.sqrt(np.pi)


def fringe_factor(n, phi, vis):
    return (vis * np.sin(n * phi))**2 / (1 - (vis * np.cos(n * phi))**2)


# Quantum information, order of loss and phase, attainability by counting
for n in range(1, 6):
    for trans in (0.35, 0.78, 0.95):
        rho = apply_loss(noon(n), trans, trans)
        assert abs(np.trace(rho) - 1) < 1e-10
        assert np.allclose(apply_loss(rotate(noon(n), 0.4), trans, trans),
                           rotate(rho, 0.4), atol=1e-10)
        expected = n**2 * trans**n
        found = quantum_info(lambda phi: rotate(rho, phi), 0.3)
        assert np.isclose(found, expected, rtol=1e-5)
        counts = counter(rho)
        assert np.isclose(count_info(counts, 0.23), expected, rtol=1e-5)
        # events with missing photons must not depend on the phase
        change = counts(0.23) - counts(0.71)
        total = np.add.outer(np.arange(n + 1), np.arange(n + 1))
        assert np.max(np.abs(change[total < n])) < 1e-10
        assert np.max(np.abs(change[total == n])) > 1e-4

# Information of independent photons adds
single = apply_loss(noon(1), 0.78, 0.78)


def three_photons(phi):
    one = rotate(single, phi)
    return np.kron(np.kron(one, one), one)


assert np.isclose(quantum_info(three_photons, 0.3), 3 * 0.78, rtol=1e-5)

# Break-even transmission found from the simulated information
break_even = {}
for n in (2, 3, 4):
    break_even[n] = brentq(lambda t: noon_info(n, t, t)
                           - n * noon_info(1, t, t), 0.2, 0.95, xtol=1e-8)
    assert abs(break_even[n] - n**(-1 / (n - 1))) < 1e-5

# Best group size for a fixed photon budget, and no winner for T <= 1/2
sizes = np.arange(1, 400)
for trans in np.linspace(0.0513, 0.9787, 60):
    best = sizes[np.argmax(sizes * trans**sizes)]
    assert best == max(1, int(np.ceil(trans / (1 - trans))))
    if trans <= 0.5:
        assert np.max(sizes[1:] * trans**(sizes[1:] - 1.0)) <= 1

# Unequal arms and phase jitter
for n, ta, tb in ((1, 0.9, 0.5), (2, 0.8, 0.6), (3, 0.9, 0.5)):
    formula = 2 * n**2 * (ta * tb)**n / (ta**n + tb**n)
    assert np.isclose(noon_info(n, ta, tb), formula, rtol=1e-5)
for n in (1, 2, 3):
    blurred = jitter(apply_loss(noon(n), 0.78, 0.78), 0.15)
    vis = np.exp(-(n * 0.15)**2 / 2)
    for phi in (0.23, np.pi / (2 * n)):
        formula = n**2 * 0.78**n * fringe_factor(n, phi, vis)
        assert np.isclose(count_info(counter(blurred), phi), formula, rtol=1e-5)

# Worked example: silica step on a fused-silica window, rough typical values
wavelength, thickness = 810.0, 100.0
n_film, n_window = 1.46, 1.453
T, T_poor, photons = 0.78, 0.45, 1_000_000
wave_number = 2 * np.pi / wavelength
nm_per_rad = 1 / (wave_number * (n_film - 1))
phi_film = thickness / nm_per_rad
info = {n: noon_info(n, T, T) for n in (1, 2)}
error_phi = {n: 1 / np.sqrt(photons / n * info[n]) for n in (1, 2)}
error_nm = {n: error_phi[n] * nm_per_rad for n in (1, 2)}
gain_pair = info[2] / (2 * info[1])

# Repeated simulated measurements: invert the parity contrast for the phase
rng = np.random.default_rng(7)
scatter_nm = {}
for n in (1, 2):
    p = counter(apply_loss(noon(n), T, T))(phi_film)
    full = np.array([p[n - m, m] for m in range(n + 1)])
    even, odd = full[::2].sum(), full[1::2].sum()
    draws = rng.multinomial(photons // n, [even, odd, 1 - even - odd], 4000)
    contrast = np.abs(draws[:, 0] - draws[:, 1]) / (draws[:, 0] + draws[:, 1])
    estimates = np.arccos(contrast) / n * nm_per_rad
    scatter_nm[n] = estimates.std()
    # 4000 repeats fix a standard deviation to about 1.1 percent
    assert abs(scatter_nm[n] / error_nm[n] - 1) < 0.05
    assert abs(estimates.mean() - thickness) < 5 * error_nm[n] / np.sqrt(4000)

# Neglected: visibility lost to phase jitter, and detectors that only click
V = 0.97
pair = apply_loss(noon(2), T, T)
pair_blurred = jitter(pair, np.sqrt(-2 * np.log(V)) / 2)


def clicks(rho):
    counts = counter(rho)

    def grouped(phi):
        p = counts(phi)
        return np.array([p[0, 0], p[1:, 0].sum(), p[0, 1:].sum(),
                         p[1:, 1:].sum()])
    return grouped


reference = 2 * info[1]
gain_vis = count_info(counter(pair_blurred), phi_film) / reference
gain_vis_best = count_info(counter(pair_blurred), np.pi / 4) / reference
gain_click = count_info(clicks(pair), phi_film) / reference
gain_both = count_info(clicks(pair_blurred), phi_film) / reference
scan = np.linspace(0.02, np.pi / 2 - 0.02, 150)
both_scan = [count_info(clicks(pair_blurred), x) / reference for x in scan]
gain_both_best, phase_best = max(both_scan), scan[int(np.argmax(both_scan))]
assert gain_click < gain_pair and gain_both < gain_vis

# Neglected: unequal arms
T_other = 0.74
gain_unequal = noon_info(2, T, T_other) / (2 * noon_info(1, T, T_other))

# Neglected: reflections inside the film, from the field-transfer matrix
delta = wave_number * n_film * thickness
m11, m12 = np.cos(delta), -1j * np.sin(delta) / n_film
m21 = -1j * n_film * np.sin(delta)
t_film = 2 / (m11 + n_window * m12 + m21 + n_window * m11)
t_bare = 2 / (1 + n_window)
r_top = (1 - n_film) / (1 + n_film)
r_low = (n_film - n_window) / (n_film + n_window)
t_airy = ((1 + r_top) * (1 + r_low) * np.exp(1j * delta)
          / (1 + r_top * r_low * np.exp(2j * delta)))
assert abs(t_film - t_airy) < 1e-12
true_phase = np.angle(t_film / t_bare * np.exp(-1j * wave_number * thickness))
reflection_nm = (true_phase - phi_film) * nm_per_rad
arm_ratio = abs(t_film / t_bare)**2

# Neglected: slow path drift and uncertain film index
drift, index_error = 1.0, 0.005
drift_nm = drift / (n_film - 1)
index_nm = thickness * index_error / (n_film - 1)

print(f"Wavelength: {wavelength:.0f} nm")
print(f"Film thickness: {thickness:.0f} nm")
print(f"Film index, window index: {n_film:.3f}, {n_window:.3f}")
print(f"Transmission per arm T: {T:.2f}")
print(f"Photons sent: {photons:d}")
print(f"Film phase: {phi_film:.4f} rad")
print(f"Thickness per phase: {nm_per_rad:.1f} nm/rad")
print(f"Thickness period of pair fringe: {np.pi * nm_per_rad:.0f} nm")
print(f"Information, one single photon: {info[1]:.4f} rad^-2")
print(f"Information, two single photons: {2 * info[1]:.4f} rad^-2")
print(f"Information, one N=2 NOON state: {info[2]:.4f} rad^-2")
print(f"Gain for N=2: {gain_pair:.3f}")
print(f"Phase error, single photons: {1e3 * error_phi[1]:.3f} mrad")
print(f"Phase error, N=2 pairs: {1e3 * error_phi[2]:.3f} mrad")
print(f"Thickness error, single photons: {error_nm[1]:.3f} nm")
print(f"Thickness error, N=2 pairs: {error_nm[2]:.3f} nm")
print(f"Simulated scatter, single photons: {scatter_nm[1]:.3f} nm")
print(f"Simulated scatter, N=2 pairs: {scatter_nm[2]:.3f} nm")
for n in (2, 3, 4, 5, 10, 11):
    print(f"N={n}: N^2 T^N = {n**2 * T**n:.3f} rad^-2, "
          f"gain = {n * T**(n - 1):.3f}, "
          f"break-even T = {n**(-1 / (n - 1)):.4f}")
for n in break_even:
    print(f"Break-even T from simulation, N={n}: {break_even[n]:.4f}")
print(f"T/(1-T): {T / (1 - T):.3f}")
print(f"Best N for fixed photon budget: {sizes[np.argmax(sizes * T**sizes)]}")
poor_gain = noon_info(2, T_poor, T_poor) / (2 * noon_info(1, T_poor, T_poor))
print(f"Gain for N=2 at T={T_poor:.2f}: {poor_gain:.3f}")
print("Neglected effects (single photons kept ideal in the next 6 lines):")
print(f"Pair visibility assumed, limited by phase jitter: {V:.2f}")
print(f"Gain with this visibility, film phase: {gain_vis:.3f}")
print(f"Gain with this visibility, best phase: {gain_vis_best:.3f}")
print(f"Gain with click detectors, film phase: {gain_click:.3f}")
print(f"Gain with both, film phase: {gain_both:.3f}")
print(f"Gain with both, best phase {phase_best:.2f} rad: {gain_both_best:.3f}")
print(f"Visibility needed with phase jitter, best phase, N=2: {1 / np.sqrt(gain_pair):.3f}")
print(f"Gain with arms {T:.2f} and {T_other:.2f}: {gain_unequal:.3f}")
print(f"Thickness shift from film reflections: {reflection_nm:.3f} nm")
print(f"Film arm / bare arm transmission: {arm_ratio:.5f}")
print(f"Thickness error from {drift:.0f} nm path drift: {drift_nm:.2f} nm")
print(f"Thickness error from index error {index_error:.3f}: {index_nm:.2f} nm")
print("checks complete")
```

It prints:

```
Wavelength: 810 nm
Film thickness: 100 nm
Film index, window index: 1.460, 1.453
Transmission per arm T: 0.78
Photons sent: 1000000
Film phase: 0.3568 rad
Thickness per phase: 280.3 nm/rad
Thickness period of pair fringe: 880 nm
Information, one single photon: 0.7800 rad^-2
Information, two single photons: 1.5600 rad^-2
Information, one N=2 NOON state: 2.4336 rad^-2
Gain for N=2: 1.560
Phase error, single photons: 1.132 mrad
Phase error, N=2 pairs: 0.907 mrad
Thickness error, single photons: 0.317 nm
Thickness error, N=2 pairs: 0.254 nm
Simulated scatter, single photons: 0.317 nm
Simulated scatter, N=2 pairs: 0.256 nm
N=2: N^2 T^N = 2.434 rad^-2, gain = 1.560, break-even T = 0.5000
N=3: N^2 T^N = 4.271 rad^-2, gain = 1.825, break-even T = 0.5774
N=4: N^2 T^N = 5.922 rad^-2, gain = 1.898, break-even T = 0.6300
N=5: N^2 T^N = 7.218 rad^-2, gain = 1.851, break-even T = 0.6687
N=10: N^2 T^N = 8.336 rad^-2, gain = 1.069, break-even T = 0.7743
N=11: N^2 T^N = 7.867 rad^-2, gain = 0.917, break-even T = 0.7868
Break-even T from simulation, N=2: 0.5000
Break-even T from simulation, N=3: 0.5774
Break-even T from simulation, N=4: 0.6300
T/(1-T): 3.545
Best N for fixed photon budget: 4
Gain for N=2 at T=0.45: 0.900
Neglected effects (single photons kept ideal in the next 6 lines):
Pair visibility assumed, limited by phase jitter: 0.97
Gain with this visibility, film phase: 1.361
Gain with this visibility, best phase: 1.468
Gain with click detectors, film phase: 1.486
Gain with both, film phase: 1.289
Gain with both, best phase 0.42 rad: 1.301
Visibility needed with phase jitter, best phase, N=2: 0.801
Gain with arms 0.78 and 0.74: 1.518
Thickness shift from film reflections: 0.097 nm
Film arm / bare arm transmission: 0.99853
Thickness error from 1 nm path drift: 2.17 nm
Thickness error from index error 0.005: 1.09 nm
checks complete
```
